# Converting a Cartesian Hessian to internal coordinates away from stationary points: verification in Python

```python
"""Cartesian Hessian to internal coordinates at a non-stationary geometry.

Result under test: H_q = A^T (H_x - K) A, with B A = 1 and
K_ab = sum_i g_i d2q_i/dx_a dx_b.
x: nine Cartesian coordinates; q = (r1, r2, theta), central atom is atom 3
B: dq/dx; A: any right inverse of B; g: dE/dq; H_x, H_q: second derivatives
The energy is a model sum of three Morse pair terms. Atomic units, radians.
"""
import numpy as np
import sympy as sp
from scipy.spatial.transform import Rotation

# Model parameters: depth (hartree), exponent (1/bohr), length (bohr)
BOND = (0.2, 1.2, 1.9)
END_PAIR = (0.05, 0.8, 2.8)


def morse(distance, parameters):
    depth, exponent, length = parameters
    return depth * (1 - sp.exp(-exponent * (distance - length)))**2


def model_energy(d13, d23, d12):
    return morse(d13, BOND) + morse(d23, BOND) + morse(d12, END_PAIR)


def derivative_functions(expression, variables):
    gradient = sp.Matrix([sp.diff(expression, v) for v in variables])
    hessian = sp.hessian(expression, variables)
    grad_function = sp.lambdify(variables, gradient, "numpy", cse=True)
    hess_function = sp.lambdify(variables, hessian, "numpy", cse=True)
    return (lambda z: np.array(grad_function(*z), dtype=float).ravel(),
            lambda z: np.array(hess_function(*z), dtype=float))


# Energy and internal coordinates as symbolic functions of Cartesians
xs = sp.symbols("x0:9", real=True)
atom1, atom2, atom3 = [sp.Matrix(xs[3*k:3*k + 3]) for k in range(3)]
bond1, bond2, ends = atom1 - atom3, atom2 - atom3, atom1 - atom2
len1, len2, len12 = [sp.sqrt(w.dot(w)) for w in (bond1, bond2, ends)]
grad_x, hess_x = derivative_functions(model_energy(len1, len2, len12), xs)
angle = sp.acos(bond1.dot(bond2) / (len1 * len2))
coordinate_derivatives = [derivative_functions(c, xs)
                          for c in (len1, len2, angle)]

# The same energy written directly in internals by the law of cosines
qs = sp.symbols("r1 r2 theta", positive=True)
end_distance = sp.sqrt(qs[0]**2 + qs[1]**2 - 2*qs[0]*qs[1]*sp.cos(qs[2]))
energy_q_symbolic = model_energy(qs[0], qs[1], end_distance)
grad_q, hess_q = derivative_functions(energy_q_symbolic, qs)
energy_q = sp.lambdify(qs, energy_q_symbolic, "numpy")

# A fixed frame x(q): bond 1 keeps its direction; then a generic orientation
frame = [qs[0], 0, 0, qs[1]*sp.cos(qs[2]), qs[1]*sp.sin(qs[2]), 0, 0, 0, 0]
frame = sp.Matrix(frame)
frame_x = sp.lambdify(qs, frame, "numpy")
frame_first = sp.lambdify(qs, frame.jacobian(qs), "numpy")
frame_second = [sp.lambdify(qs, sp.hessian(c, qs), "numpy") for c in frame]
rotation = Rotation.from_euler("xyz", [0.4, -0.7, 1.1]).as_matrix()
rotate_all = np.kron(np.eye(3), rotation)
shift = np.tile([0.3, -0.2, 0.5], 3)


def place(q):
    return rotate_all @ np.array(frame_x(*q), dtype=float).ravel() + shift


def internal_derivatives(x):
    """Closed formulas for B and for the second derivatives of q."""
    p, s = x[:3] - x[6:], x[3:6] - x[6:]
    r1, r2 = np.linalg.norm(p), np.linalg.norm(s)
    u, v = p / r1, s / r2
    cosine = u @ v
    sine = np.linalg.norm(np.cross(u, v))
    e, f = (cosine*u - v) / sine, (cosine*v - u) / sine
    n = np.cross(u, v) / sine
    nn, one = np.outer(n, n), np.eye(3)
    first, second = np.zeros((3, 6)), np.zeros((3, 6, 6))
    first[0, :3], first[1, 3:] = u, v
    first[2, :3], first[2, 3:] = e / r1, f / r2
    second[0, :3, :3] = (one - np.outer(u, u)) / r1
    second[1, 3:, 3:] = (one - np.outer(v, v)) / r2
    second[2, :3, :3] = (-np.outer(u, e) - np.outer(e, u)
                         + cosine/sine*nn) / r1**2
    second[2, 3:, 3:] = (-np.outer(v, f) - np.outer(f, v)
                         + cosine/sine*nn) / r2**2
    second[2, :3, 3:] = second[2, 3:, :3] = -nn / (r1*r2*sine)
    to_differences = np.kron([[1, 0, -1], [0, 1, -1]], one)
    B = first @ to_differences
    B_derivative = np.array([to_differences.T @ block @ to_differences
                             for block in second])
    return B, B_derivative, n


def right_inverse(B, masses):
    inverse_mass = np.diag(1 / np.repeat(masses, 3))
    return inverse_mass @ B.T @ np.linalg.inv(B @ inverse_mass @ B.T)


def close(left, right, tolerance=1e-10):
    return np.allclose(left, right, rtol=0, atol=tolerance)


q0 = np.array([2.0, 2.3, np.deg2rad(100.0)])
x0 = place(q0)
B, B_derivative, normal = internal_derivatives(x0)
for i, (first_derivative, second_derivative) in enumerate(
        coordinate_derivatives):
    assert close(B[i], first_derivative(x0))
    assert close(B_derivative[i], second_derivative(x0))

gx, Hx = grad_x(x0), hess_x(x0)
g_direct, H_direct = grad_q(q0), hess_q(q0)
masses = np.array([1.0, 1.0, 16.0])
inverses = {
    "equal weights": right_inverse(B, np.ones(3)),
    "unequal masses": right_inverse(B, masses),
    "fixed frame": rotate_all @ np.array(frame_first(*q0), dtype=float),
}
g = inverses["equal weights"].T @ gx
K = np.einsum("i,iab->ab", g, B_derivative)
assert close(gx, B.T @ g_direct)
assert close(Hx, B.T @ H_direct @ B + K)

corrected, uncorrected, corrections, shares = {}, {}, {}, {}
for name, A in inverses.items():
    assert close(B @ A, np.eye(3))
    assert close(A.T @ gx, g_direct)
    corrected[name] = A.T @ (Hx - K) @ A
    uncorrected[name] = A.T @ Hx @ A
    corrections[name] = A.T @ K @ A
    assert close(corrected[name], H_direct)
    assert np.max(abs(uncorrected[name] - H_direct)) > 1e-3
    bend = A[:, 2]
    alpha = B[2, :3] @ (bend[:3] - bend[6:])
    beta = B[2, 3:6] @ (bend[3:6] - bend[6:])
    shares[name] = (alpha, beta)
    assert close(alpha + beta, 1)
    assert close(corrections[name][2, 2],
                 g[0]*q0[0]*alpha**2 + g[1]*q0[1]*beta**2)
naive = list(uncorrected.values())
for j in range(3):
    for k in range(j):
        assert np.max(abs(naive[j] - naive[k])) > 1e-3

# Curvature of the explicit path x(q), and its hand-calculable correction
path_second = np.array([np.array(c(*q0), dtype=float) for c in frame_second])
path_second = np.einsum("ab,bij->aij", rotate_all, path_second)
path_term = np.einsum("a,aij->ij", gx, path_second)
assert close(path_term, -corrections["fixed frame"])
hand_correction = np.zeros((3, 3))
hand_correction[1, 2] = hand_correction[2, 1] = -g[2] / q0[1]
hand_correction[2, 2] = g[1] * q0[1]
assert close(corrections["fixed frame"], hand_correction)

# Infinitesimal rotations about three axes, including out-of-plane motion
for axis in np.eye(3):
    generator = np.kron(np.eye(3), np.cross(axis, np.eye(3)).T)
    motion = generator @ x0
    assert close(B @ motion, 0)
    assert close(Hx @ motion, generator @ gx)
    assert close((Hx - K) @ motion, 0)
normal_generator = np.kron(np.eye(3), np.cross(normal, np.eye(3)).T)
normal_motion = normal_generator @ x0
rotation_response = np.linalg.norm(Hx @ normal_motion)
rotation_remainder = np.linalg.norm((Hx - K) @ normal_motion)
assert rotation_response > 1e-3

# Energy remainders when only the bend angle is changed
steps = np.array([0.02, 0.01])
true_change, good_error, naive_error = [], [], []
for step in steps:
    change = energy_q(*(q0 + [0, 0, step])) - energy_q(*q0)
    true_change.append(change)
    linear = g[2] * step
    good_error.append(change - linear
                      - corrected["equal weights"][2, 2]*step**2/2)
    naive_error.append(change - linear
                       - uncorrected["equal weights"][2, 2]*step**2/2)
good_ratio = good_error[0] / good_error[1]
naive_ratio = naive_error[0] / naive_error[1]
# Finite steps leave small higher-order contributions to these ratios
assert abs(good_ratio - 8) < 0.4
assert abs(naive_ratio - 4) < 0.2

# All three pair distances can take their preferred lengths simultaneously
minimum_angle = np.arccos(1 - END_PAIR[2]**2 / (2*BOND[2]**2))
q_min = np.array([BOND[2], BOND[2], minimum_angle])
x_min = place(q_min)
B_min = internal_derivatives(x_min)[0]
Hx_min = hess_x(x_min)
assert close(grad_x(x_min), 0)
assert np.min(np.linalg.eigvalsh(hess_q(q_min))) > 0
minimum_difference = 0.0
for weights in (np.ones(3), masses):
    A_min = right_inverse(B_min, weights)
    difference = A_min.T @ Hx_min @ A_min - hess_q(q_min)
    assert close(difference, 0)
    minimum_difference = max(minimum_difference, np.max(abs(difference)))

print("Model bent triatomic; atom 3 is central")
for label, parameters in (("bond pairs", BOND), ("end pair", END_PAIR)):
    print(f"{label}: depth = {parameters[0]:.2f} hartree, "
          f"exponent = {parameters[1]:.1f} 1/bohr, "
          f"length = {parameters[2]:.1f} bohr")
print(f"r1 = {q0[0]:.1f} bohr, r2 = {q0[1]:.1f} bohr")
print(f"theta = {np.rad2deg(q0[2]):.1f} degree")
print(f"end distance = {np.linalg.norm(x0[:3]-x0[3:6]):.5f} bohr")
print(f"energy = {energy_q(*q0):.6f} hartree")
print(f"g_r1 = {g[0]:.6f} hartree/bohr")
print(f"g_r2 = {g[1]:.6f} hartree/bohr")
print(f"g_theta = {g[2]:.6f} hartree/rad")
print("relative masses of atoms 1, 2, 3 (dimensionless):", masses)
print("Hessian columns: direct, corrected (equal weights),")
print("  then without K: equal weights, unequal masses, fixed frame")
matrices = [H_direct, corrected["equal weights"], *naive]
for i, j, label, unit in (
        (0, 0, "r1,r1", "hartree/bohr^2"),
        (0, 1, "r1,r2", "hartree/bohr^2"),
        (1, 1, "r2,r2", "hartree/bohr^2"),
        (0, 2, "r1,theta", "hartree/(bohr rad)"),
        (1, 2, "r2,theta", "hartree/(bohr rad)"),
        (2, 2, "theta,theta", "hartree/rad^2")):
    values = " ".join(f"{matrix[i, j]: .6f}" for matrix in matrices)
    print(f"H({label}) [{unit}]: {values}")
for name in inverses:
    alpha, beta = shares[name]
    print(f"{name}: alpha = {alpha:.5f}, beta = {beta:.5f} (dimensionless)")
    print(f"  K correction theta,theta = {corrections[name][2, 2]:.6f} "
          "hartree/rad^2")
print(f"fixed frame: K correction r2,theta = "
      f"{corrections['fixed frame'][1, 2]:.6f} hartree/(bohr rad)")
print("Rotation about the molecular normal, per radian:")
print(f"  norm of H_x t = {rotation_response:.6f} hartree/bohr")
print(f"  norm of (H_x-K) t = {rotation_remainder:.1e} hartree/bohr")
for k, step in enumerate(steps):
    print(f"bend step = {step:.2f} rad: energy change = "
          f"{true_change[k]:.6e} hartree")
    print(f"  remainder with correct Hessian = {good_error[k]:.3e} hartree")
    print(f"  remainder without K, equal weights = "
          f"{naive_error[k]:.3e} hartree")
print(f"remainder ratio, correct = {good_ratio:.3f} (dimensionless)")
print(f"remainder ratio, without K = {naive_ratio:.3f} (dimensionless)")
print(f"minimum: r1 = r2 = {q_min[0]:.1f} bohr, "
      f"theta = {np.rad2deg(q_min[2]):.3f} degree")
print(f"largest error without K at minimum = {minimum_difference:.1e} "
      "atomic units")
print("PASS")
```

Printed output:

```
Model bent triatomic; atom 3 is central
bond pairs: depth = 0.20 hartree, exponent = 1.2 1/bohr, length = 1.9 bohr
end pair: depth = 0.05 hartree, exponent = 0.8 1/bohr, length = 2.8 bohr
r1 = 2.0 bohr, r2 = 2.3 bohr
theta = 100.0 degree
end distance = 3.29963 bohr
energy = 0.037051 hartree
g_r1 = 0.060992 hartree/bohr
g_r2 = 0.127407 hartree/bohr
g_theta = 0.024265 hartree/rad
relative masses of atoms 1, 2, 3 (dimensionless): [ 1.  1. 16.]
Hessian columns: direct, corrected (equal weights),
  then without K: equal weights, unequal masses, fixed frame
H(r1,r1) [hartree/bohr^2]:  0.405592  0.405592  0.408098  0.405331  0.405592
H(r1,r2) [hartree/bohr^2]:  0.006343  0.006343  0.004164  0.006570  0.006343
H(r2,r2) [hartree/bohr^2]:  0.096002  0.096002  0.097897  0.095805  0.096002
H(r1,theta) [hartree/(bohr rad)]:  0.021396  0.021396  0.007931  0.013686  0.021396
H(r2,theta) [hartree/(bohr rad)]:  0.020770  0.020770  0.021928  0.016924  0.010220
H(theta,theta) [hartree/rad^2]:  0.013211  0.013211  0.107727  0.107170  0.306247
equal weights: alpha = 0.56393, beta = 0.43607 (dimensionless)
  K correction theta,theta = 0.094516 hartree/rad^2
unequal masses: alpha = 0.56873, beta = 0.43127 (dimensionless)
  K correction theta,theta = 0.093959 hartree/rad^2
fixed frame: alpha = 0.00000, beta = 1.00000 (dimensionless)
  K correction theta,theta = 0.293037 hartree/rad^2
fixed frame: K correction r2,theta = -0.010550 hartree/(bohr rad)
Rotation about the molecular normal, per radian:
  norm of H_x t = 0.182910 hartree/bohr
  norm of (H_x-K) t = 9.1e-17 hartree/bohr
bend step = 0.02 rad: energy change = 4.876706e-04 hartree
  remainder with correct Hessian = -2.667e-07 hartree
  remainder without K, equal weights = -1.917e-05 hartree
bend step = 0.01 rad: energy change = 2.432744e-04 hartree
  remainder with correct Hessian = -3.373e-08 hartree
  remainder without K, equal weights = -4.760e-06 hartree
remainder ratio, correct = 7.907 (dimensionless)
remainder ratio, without K = 4.028 (dimensionless)
minimum: r1 = r2 = 1.9 bohr, theta = 94.926 degree
largest error without K at minimum = 1.1e-15 atomic units
PASS
```
